Dear colleague,

Electrons released at depth z below a collecting plane land on it with the areal density z/[2π(r² + z²)^(3/2)] per electron, where r is the lateral distance from the point above the release. A second absorbing plane at depth W turns the 1/r³ tail of this law into r^(−1/2) exp(−πr/W). I derive both statements twice, first from the diffusion equation by a lateral Fourier transform and then from the timing of single random walks. I then evaluate them for a release beside a buried gate and set out what each route assumes.

The model

The depth ζ is measured downward from the plane ζ = 0, which stands for the collecting junctions of the cell array and absorbs each electron that touches it. The lateral coordinates are x and y, with r² = x² + y² and the word lines along y. At time t = 0 one electron is released at r = 0, ζ = z. It diffuses with a constant, isotropic coefficient D, without drift, without recombination and without influence from other electrons. The gate and the isolation between cells are given no volume, so the substrate is homogeneous and the gate serves to fix the place of release.

There are two geometries. In the half-space the substrate extends downward without end. In the slab a well boundary at ζ = W, with 0 < z < W, absorbs as the array does. I write P∞(r) for the probability per unit area of landing on the array in the half-space, and P(r) for the same quantity in the slab. Both are counted per released electron, so N electrons give the mean areal density NP∞ or NP. Throughout, kₙ = nπ/W with n = 1, 2, 3, …

First derivation: the diffusion equation in lateral Fourier space

Let c(x, y, ζ, t) be the electron density. It obeys ∂c/∂t = D∇²c, vanishes on the absorbing planes and starts as a delta function at the point of release. By Fick's law the upward flux into the array is D ∂c/∂ζ at ζ = 0. The landing density is this flux summed over all time, so I introduce G = ∫₀^∞ c dt. The time integral of ∂c/∂t is the final density, zero, minus the initial one. Hence

−D∇²G = δ(x) δ(y) δ(ζ − z),   P = D ∂G/∂ζ at ζ = 0,   (1)

with G = 0 on the absorbing planes and G → 0 far from the source. The product DG obeys an equation free of D, so the landing density is independent of D.

Both planes are invariant under lateral shifts. I therefore transform in x and y with the kernel exp[−i(αx + βy)] and put k = √(α² + β²). With a hat for the transform and a prime for ∂/∂ζ, equation (1) becomes

Ĝ″ − k²Ĝ = −δ(ζ − z)/D.   (2)

On either side of the source Ĝ is a combination of exp(kζ) and exp(−kζ). It is continuous at ζ = z, and its slope jumps there by −1/D. The solution that vanishes on both planes is

Ĝ = sinh(kζ) sinh[k(W − z)] / [Dk sinh(kW)]   for ζ ≤ z,
Ĝ = sinh(kz) sinh[k(W − ζ)] / [Dk sinh(kW)]   for ζ ≥ z.   (3)

The two branches agree at ζ = z. The jump has the required value because sinh(kz) cosh[k(W − z)] + cosh(kz) sinh[k(W − z)] = sinh(kW). In the half-space the lower branch must decay with depth, which gives Ĝ = sinh(kζ) exp(−kz)/(Dk) above the source. Taking D times the slope at ζ = 0 in each case, we obtain

P̂(k) = sinh[k(W − z)] / sinh(kW),   P̂∞(k) = exp(−kz).   (4)

The value at k = 0 is the total probability of landing on the array. It is 1 in the half-space and 1 − z/W in the slab.

For the half-space, the angular part of the inverse transform produces the Bessel function J₀:

P∞(r) = (1/2π) ∫₀^∞ k exp(−kz) J₀(kr) dk = −(1/2π) ∂/∂z ∫₀^∞ exp(−kz) J₀(kr) dk.   (5)

Now J₀(kr) is the average of exp(ikr cos φ) over the angle φ. Integrating over k first turns the last integral into the average of 1/(z − ir cos φ). The imaginary part averages to zero, and the real part, z/(z² + r² cos²φ), averages to 1/√(r² + z²). The derivative with respect to z then gives

P∞(r) = z / [2π(r² + z²)^(3/2)].   (6)

For r ≫ z this tends to z/(2πr³), which is the first statement.

For the slab, regard P̂ at fixed k as a function F(z) of the release depth. By (4) it satisfies d²F/dz² = k²F, with F(0) = 1 and F(W) = 0. Let Mₙ = ∫₀^W F sin(kₙz) dz. Multiply the differential equation by sin(kₙz) and integrate twice by parts. The boundary term at z = 0 contributes kₙ and the others vanish, so k²Mₙ = kₙ − kₙ²Mₙ. The Fourier sine series of F on 0 < z < W is therefore

P̂(k) = (2/W) Σₙ kₙ sin(kₙz) / (k² + kₙ²).   (7)

The function 1/(k² + kₙ²) is the transform of the decaying solution of (kₙ² − ∂²/∂x² − ∂²/∂y²)ψ = δ(x) δ(y). That solution is ψ = K₀(kₙr)/(2π), where K₀ is the modified Bessel function of the second kind. Inverting (7) term by term gives, for r > 0,

P(r) = (1/W²) Σₙ n sin(nπz/W) K₀(nπr/W).   (8)

At large argument K₀(ξ) approaches √(π/(2ξ)) exp(−ξ). Term n thus carries the factor exp(−nπr/W), and the series converges absolutely. Its first coefficient, sin(πz/W), is positive for every release inside the slab, so the first term controls the limit of large r/W. In that limit P/Q → 1, where

Q(r) = sin(πz/W) exp(−πr/W) / √(2rW³).   (9)

This is the second statement. The decay length is W/π, the prefactor falls as r^(−1/2), and the release depth enters through the amplitude sin(πz/W).

Second derivation: the landing time of a random walk

Now follow one electron as a Brownian path whose three coordinates move independently. In a time t each coordinate of a free path changes by an amount a with the Gaussian density

g(a, t) = exp(−a²/(4Dt)) / √(4πDt).

The depth coordinate decides when and on which plane the path ends. The lateral coordinates do not affect that decision, so at a landing time t they have their free distribution

h(r, t) = g(x, t) g(y, t) = exp(−r²/(4Dt)) / (4πDt).   (10)

The landing density is h averaged over the distribution of landing times, and the task is to find that distribution.

Consider a level at a distance a > 0 from the starting depth. A path that has touched the level is afterwards equally likely to be on either side of it; this is the reflection principle. The probability of having touched the level by time t is thus twice the probability of lying beyond it at time t, namely erfc[a/√(4Dt)]. Its time derivative is the density of first arrival,

f(a, t) = a exp(−a²/(4Dt)) / √(4πDt³) = −2D ∂g/∂a.   (11)

In the half-space the landing time has the density f(z, t). Therefore

P∞(r) = ∫₀^∞ f(z, t) h(r, t) dt = z (4πD)^(−3/2) ∫₀^∞ t^(−5/2) exp[−(r² + z²)/(4Dt)] dt.

The substitution w = (r² + z²)/(4Dt) turns the last integral into [4D/(r² + z²)]^(3/2) Γ(3/2). With Γ(3/2) = √π/2 the powers of D cancel and

P∞(r) = z / [2π(r² + z²)^(3/2)],   (12)

in agreement with (6). If f is replaced by its long-time form z/√(4πDt³), the same integral gives z/(2πr³). The tail in distance thus comes from the t^(−3/2) tail in landing time.

In the slab let A(t) be the probability density for reaching the array at time t without having touched the well. Let B(t) be the density for reaching the well without having touched the array. Write f[a] for the function of time f(a, t), and ∗ for convolution in time. A free path arrives at ζ = 0 for the first time either without a visit to ζ = W, or after a first visit from which it starts afresh and travels the distance W. The same holds with the planes exchanged, so

f[z] = A + B ∗ f[W],   f[W − z] = B + A ∗ f[W].   (13)

A continuous path that covers the distance a + a′ must first cover a, and so f[a] ∗ f[a′] = f[a + a′]. Convolving the second equation of (13) with f[W] and subtracting it from the first eliminates B:

A = f[z] − f[2W − z] + A ∗ f[2W].

Insert this equation into itself repeatedly. After M steps the remainder is A ∗ f[2MW], which tends to zero at fixed t as M grows, by the Gaussian factor in (11). If formula (11) is extended to negative a, it is odd in a, and the terms combine into a sum over all integers m:

A(t) = Σₘ f(z + 2mW, t).   (14)

Each term can be averaged with h as in (12), which gives the absolutely convergent series

P(r) = Σₘ (z + 2mW) / (2π[r² + (z + 2mW)²]^(3/2)).   (15)

The terms of (15) have both signs, and their cancellation at large r is found by returning to the time domain. The Poisson summation formula, applied to the Gaussian, reads

Σₘ g(z + 2mW, t) = (1/(2W)) [1 + 2 Σₙ cos(kₙz) exp(−Dkₙ²t)].

Applying −2D ∂/∂z to both sides and using (11) and (14), we find

A(t) = (2D/W) Σₙ kₙ sin(kₙz) exp(−Dkₙ²t).   (16)

The well has replaced the power-law tail in time by an exponential one with the rate π²D/W².

Multiply (16) by h and integrate over time. Term n contains the integral of exp[−r²/(4Dt) − Dkₙ²t] with the measure dt/t. Put t = [r/(2Dkₙ)] exp(u). Then dt/t = du and the exponent becomes −kₙr cosh u, which is even in u. With ξ = πr/W the result is

P(r) = (1/W²) Σₙ n sin(nπz/W) E(nξ),   E(ξ) = ∫₀^∞ exp(−ξ cosh u) du.   (17)

The function E is the integral representation of K₀, so (17) agrees with (8). Its far form can be read from the integral itself. For n = 1 the integrand peaks at u = 0, that is, at the time t = rW/(2πD). At that time the factor for lateral travel, exp(−r²/(4Dt)), and the factor for survival between the planes, exp(−π²Dt/W²), are each equal to exp(−πr/(2W)). Their product is the exponential in (9).

For the prefactor substitute v = √(2ξ) sinh(u/2), so that ξ cosh u = ξ + v²:

E(ξ) = √(2/ξ) exp(−ξ) ∫₀^∞ exp(−v²) [1 + v²/(2ξ)]^(−1/2) dv.

The last factor of the integrand lies between 1 − v²/(4ξ) and 1. Hence E(ξ) lies between 1 − 1/(8ξ) times and 1 times √(π/(2ξ)) exp(−ξ), and with the upper value the first term of (17) is Q(r).

The higher terms can be bounded as well. Since cosh u ≥ 1, we have E(nξ) ≤ qⁿ⁻¹E(ξ) with q = exp(−ξ). Also |sin nθ| ≤ n sin θ for 0 < θ < π. Relative to the first term, all the others together are thus no larger in magnitude than the sum of n²qⁿ⁻¹ from n = 2 upward, which is ε = (1 + q)/(1 − q)³ − 1. For ξ > 1/8 and ε < 1 it follows that

[1 − 1/(8ξ)] (1 − ε) ≤ P/Q ≤ 1 + ε.   (18)

Both bounds tend to 1 as r/W grows, which establishes (9) a second time.

The paths also show where the half-space law holds in the slab. The difference P∞ − P is made up of those half-space paths that touch the depth W before they land. The depth is a martingale, bounded until either plane is reached, so by the optional stopping theorem its mean at that moment is z. The probability of reaching W first is therefore z/W. From the depth W a path lands with a density no larger than 1/(2πW²), the peak value of (12) for that depth. Thus 0 ≤ P∞ − P ≤ z/(2πW³), or

0 ≤ 1 − P/P∞ ≤ (r² + z²)^(3/2) / W³.   (19)

For a shallow release the 1/r³ law therefore holds in the window z ≪ r ≪ W, and the exponential law takes over for r ≫ W.

Release beside the buried gate

Take the release at z = 30 nm below the collecting plane. I assume a well boundary at W = 1000 nm and a row pitch b = 50 nm, so the numbers that follow are those of this model.

Integrating (6) over a disc of radius R gives the collected fraction 1 − z/√(R² + z²). In the half-space, half of the electrons land within R = √3 z = 52.0 nm and nine tenths within 298 nm. In the slab the well takes 3.0% of the electrons, and the far decay length is W/π = 318 nm. The landing densities per released electron, in nm⁻², are:

r in nm | P∞ from (6) | P from (8) | Q from (9)
100 | 4.20 × 10⁻⁶ | 4.19 × 10⁻⁶ | 1.54 × 10⁻⁷
300 | 1.74 × 10⁻⁷ | 1.72 × 10⁻⁷ | 4.73 × 10⁻⁸
1000 | 4.77 × 10⁻⁹ | 3.15 × 10⁻⁹ | 2.88 × 10⁻⁹
2000 | 5.97 × 10⁻¹⁰ | 8.67 × 10⁻¹¹ | 8.79 × 10⁻¹¹
3000 | 1.77 × 10⁻¹⁰ | 3.06 × 10⁻¹² | 3.10 × 10⁻¹²

At r = 300 nm the well lowers the density by 1.6%, within the bound of 2.7% set by (19). At r = 2000 nm the ratio P/Q is 0.987, between the bounds 0.973 and 1.008 of (18). At r = 3000 nm the half-space density is 58 times the slab density.

If you count electrons by rows, you need the landing density integrated along the word line. I call it Λ(x). Integration over y sets β = 0 in the transform, so Λ is the one-dimensional inverse of (4). The inverse of exp(−kz) is

Λ∞(x) = z / [π(x² + z²)].

For the slab, each factor 1/(k² + kₙ²) in (7) inverts to exp(−kₙ|x|)/(2kₙ). This leaves (1/W) Σₙ sin(kₙz) exp(−kₙ|x|), the imaginary part of a geometric series, whose sum is

Λ(x) = sin(πz/W) / (2W[cosh(πx/W) − cos(πz/W)]).   (20)

Counted by rows, the half-space tail is thus 1/x², and the far tail in the slab is sin(πz/W) exp(−π|x|/W)/W, with no power-law prefactor. By superposition the same profiles describe a uniform release along an infinitely long word line.

The integral of (20) from 0 to x is

C(x) = (1/π) arctan[tanh(πx/(2W)) / tan(πz/(2W))],

and its half-space counterpart is (1/π) arctan(x/z). Represent row j by a strip of width b centred at x = jb, with row 0 directly above the release. Its share of the released electrons is Sⱼ = C(jb + b/2) − C(jb − b/2), and row −j receives the same share:

j | half-space | slab
0 | 0.442 | 0.442
1 | 0.158 | 0.157
2 | 0.0461 | 0.0458
5 | 0.00760 | 0.00722
10 | 0.00191 | 0.00156
20 | 4.77 × 10⁻⁴ | 2.22 × 10⁻⁴
40 | 1.19 × 10⁻⁴ | 8.83 × 10⁻⁶

The well reduces the share of row 1 by 0.25% and that of row 40 by 93%. Far out, the ratio of the shares of successive rows tends to exp(−πb/W) = 0.855.

What each route assumes

Both routes use a point release, a homogeneous substrate without drift or recombination, independent electrons, and flat, infinite planes that absorb on contact. The Gaussian of the second route solves the diffusion equation of the first. Their agreement therefore checks the mathematics of one model and leaves these premises as premises.

The first route is a statement about mean densities. It needs conservation of electrons, Fick's law with constant D, zero density on the absorbing planes, and lateral uniformity, which lets each wave number be treated separately. It makes no use of individual paths. Time is integrated out at the start, so a source of constant rate ν gives the steady density νG and the landing rate νP per unit area. Traps that return every electron at the place of capture leave (1) unchanged, with c read as the mobile density, because the trapped population is zero at the beginning and at the end.

The second route is a statement about paths. It needs continuous paths with Gaussian steps, symmetry between upward and downward steps for the reflection principle, and absence of memory for the fresh start in (13). It also needs the lateral motion to be independent of the motion in depth, with absorption decided by depth alone, so that h can be averaged over the landing time. In return it gives the landing times, (11) and (16), which hold for walks uninterrupted by trapping. It also gives the fluctuations: among N independent electrons the number landing in row j is binomial, with mean NSⱼ and variance NSⱼ(1 − Sⱼ).

The first route shows directly how the decay length depends on two of the shared premises. With a uniform recombination lifetime τ, the left side of (1) gains the term G/τ. This replaces k² by k² + 1/L² in (4) and (7), where L = √(Dτ). The argument of K₀ in (8) becomes r√(kₙ² + 1/L²), and the inverse decay length becomes √(π²/W² + 1/L²).

If instead there is no recombination and the boundary at W reflects, the slope of Ĝ vanishes there and (4) becomes P̂ = cosh[k(W − z)]/cosh(kW). The integration by parts that led to (7) goes through with kₙ = (n − 1/2)π/W. The decay length is then 2W/π, which is 637 nm for the assumed depth.

A decay length ℓ that you fit to the far tail therefore gives W = πℓ for an absorbing boundary without recombination, W = π/√(1/ℓ² − 1/L²) for an absorbing boundary with recombination, and W = πℓ/2 for a reflecting boundary without recombination.